# Electron mass in silica from Fowler-Nordheim current oscillations: test program

```python
"""Fowler-Nordheim current oscillations and the oxide conduction-band mass.

Result under test (Hartree atomic units): maxima of current / smooth background
are equally spaced in X = (V - phi)**1.5 / F, with spacing
    D = 3 pi / (2 sqrt(2 m)),   hence   m = 9 pi**2 / (8 D**2).
V: voltage across the oxide; phi: barrier above the cathode Fermi level;
F = V / thickness: oxide field; m: mass in the oxide conduction band.
The zero of energy is the cathode Fermi level. The direct calculation integrates
the Schroedinger equation through thin slices, without Airy functions.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.signal import find_peaks
from scipy.special import airy

EV = const.e / const.physical_constants["Hartree energy"][0]
BOHR = const.physical_constants["Bohr radius"][0]
NM = 1e-9 / BOHR
X_UNIT = np.sqrt(EV) * NM          # one V^(1/2) nm in atomic units

# Round model parameters, rough values for Al / SiO2 / n-type Si
phi = 3.1 * EV
mass = 0.5
thickness = 5.0 * NM
cathode_fermi = 0.2 * EV           # Fermi level above cathode band bottom
cathode_mass = 0.3
anode_drop = 15.0 * EV             # oxide band edge to anode band bottom
anode_mass = 1.0
optical_permittivity = 2.1
band_gap = 9.0 * EV
temperature = 300.0


def coordinate(volt, thick=thickness, barrier=phi):
    return (volt - barrier) ** 1.5 * thick / volt


def mass_from_maxima(volts, thick=thickness, barrier=phi):
    assert len(volts) >= 2
    x = coordinate(volts, thick, barrier)
    spacing = np.polyfit(np.arange(len(x)), x, 1)[0]
    return 9 * np.pi ** 2 / (8 * spacing ** 2)


def maxima(volt, log_signal, prominence=0.02):
    i, _ = find_peaks(log_signal, prominence=prominence)
    left, mid, right = log_signal[i - 1], log_signal[i], log_signal[i + 1]
    shift = 0.5 * (left - right) / (left - 2 * mid + right)
    return volt[i] + shift * (volt[1] - volt[0])


def slice_transmission(volt, thick, slices, m_anode=anode_mass,
                       image=False, v_anode=None):
    """Transmission at the Fermi level and the barrier action, by slices."""
    field, h = volt / thick, thick / slices
    if v_anode is None:
        v_anode = np.sqrt(2 * (volt - phi + anode_drop) / m_anode)
    v_cathode = np.sqrt(2 * cathode_fermi / cathode_mass)
    psi = np.ones(len(volt), complex)
    slope = 1j * v_anode                       # psi' / mass
    action = np.zeros(len(volt))
    for j in range(slices - 1, -1, -1):
        x = (j + 0.5) * h
        potential = phi - field * x
        if image:
            potential = potential - (1 / x + 1 / (thick - x)) / (
                4 * optical_permittivity)
            floor = (-cathode_fermi if x < thick / 2
                     else phi - volt - anode_drop)
            potential = np.maximum(potential, floor)
        k = np.sqrt(-2 * mass * potential + 1e-14 + 0j)
        c, s = np.cos(k * h), np.sin(k * h)
        psi, slope = (c * psi - mass * s / k * slope,
                      c * slope + k * s / mass * psi)
        action += k.imag * h
    incident = (psi + slope / (1j * v_cathode)) / 2
    return v_anode / (v_cathode * np.abs(incident) ** 2), action


def airy_factors(volt, thick, energy=0.0):
    """Derived oscillation factor and smooth transmission."""
    barrier, field = phi - energy, volt / thick
    q = (2 * mass * field) ** (1 / 3)
    ai, aip, _, _ = airy(-q * (volt - barrier) / field)
    _, _, bi, bip = airy(q * barrier / field)
    v_cathode = np.sqrt(2 * (cathode_fermi + energy) / cathode_mass)
    v_anode = np.sqrt(2 * (volt - barrier + anode_drop) / anode_mass)
    u = mass * v_anode / q
    oscillation = u / (np.pi * (u ** 2 * ai ** 2 + aip ** 2))
    smooth = 4 * q / (np.pi * mass * v_cathode) / (
        bi ** 2 + (q * bip / (mass * v_cathode)) ** 2)
    return oscillation, smooth


def log_fn(volt, thick):
    """Logarithm of the Fowler-Nordheim transmission."""
    v_cathode = np.sqrt(2 * cathode_fermi / cathode_mass)
    rho = np.sqrt(2 * mass * phi) / (mass * v_cathode)
    return (np.log(4 * rho / (1 + rho ** 2))
            - 4 * np.sqrt(2 * mass) * phi ** 1.5 * thick / (3 * volt))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def show_list(label, values, unit="", digits=4):
    print(f"{label}: " + ", ".join(f"{v:.{digits}f}" for v in values)
          + (" " + unit if unit else ""))


spacing_theory = 3 * np.pi / (2 * np.sqrt(2 * mass))

# Phase in the conduction band: quadrature against the closed form
v_test = 5.0 * EV
f_test = v_test / thickness
phase_quad = quad(lambda x: np.sqrt(max(0.0, 2 * mass * (f_test * x - phi))),
                  phi / f_test, thickness)[0]
phase_closed = 2 / 3 * np.sqrt(2 * mass) * coordinate(v_test)
assert abs(phase_quad / phase_closed - 1) < 1e-6

# The oscillation factor has unit average over the phase
for r in (0.4, 1.7, 3.0):
    average = quad(lambda t: r / (np.cos(t) ** 2 + (r * np.sin(t)) ** 2),
                   0, np.pi, points=[np.pi / 2])[0] / np.pi
    assert abs(average - 1) < 1e-7

# Direct integration against the Airy result, for the example film
volt = np.linspace(3.5, 6.5, 601) * EV
direct, _ = slice_transmission(volt, thickness, 2000)
osc, smooth = airy_factors(volt, thickness)
airy_error = np.max(np.abs(direct / (osc * smooth) - 1))
assert airy_error < 2e-3           # slice width is the numerical limit


# The trigonometric form must improve as the oxide becomes thicker
def asymptotic_error(thick):
    v = np.linspace(4.0, 6.5, 6001) * EV
    r = np.sqrt((v - phi + anode_drop) / anode_mass * mass / (v - phi))
    theta = (2 / 3 * np.sqrt(2 * mass) * coordinate(v, thick) + np.pi / 4)
    trig = r / (np.cos(theta) ** 2 + (r * np.sin(theta)) ** 2)
    return np.max(np.abs(airy_factors(v, thick)[0] / trig - 1))


error_thin, error_thick = asymptotic_error(thickness), asymptotic_error(
    10 * thickness)
assert error_thick < 0.3 * error_thin

# Many maxima in a 10 nm film: equal in X, unequal in V
thick10 = 10.0 * NM
v_long = np.linspace(3.35, 12.0, 3001) * EV
t_long, _ = slice_transmission(v_long, thick10, 1500)
peaks_long = maxima(v_long, np.log(t_long) - log_fn(v_long, thick10))
gaps_x = np.diff(coordinate(peaks_long, thick10)) / spacing_theory
gaps_v = np.diff(peaks_long) / EV
assert len(peaks_long) > 10
assert np.max(np.abs(gaps_x - 1)) < 0.01
assert np.ptp(gaps_v) / gaps_v.mean() > 10 * np.ptp(gaps_x)

# Fast and slow anodes: offsets 3/4 and 1/4; matched anode: no oscillation
v_part = np.linspace(4.0, 12.0, 2001) * EV
background = log_fn(v_part, thick10)
offsets = []
for m_anode, expected in ((anode_mass, 0.75), (40.0, 0.25)):
    t_part, _ = slice_transmission(v_part, thick10, 1500, m_anode)
    p = maxima(v_part, np.log(t_part) - background)
    fractions = (coordinate(p, thick10) / spacing_theory) % 1
    assert len(p) > 8 and np.max(np.abs(fractions - expected)) < 0.02
    offsets.append(fractions.mean())
matched, _ = slice_transmission(v_part, thick10, 1500,
                                v_anode=np.sqrt(2 * (v_part - phi) / mass))
matched_swing = np.max(np.abs(np.log(matched) - background))
assert matched_swing < 0.1

# Worked example: maxima and mass from the direct transmission
log_ratio = np.log(direct) - log_fn(volt, thickness)
peaks = maxima(volt, log_ratio)
x_peaks = coordinate(peaks)
mass_found = mass_from_maxima(peaks)
assert len(peaks) == 3 and abs(mass_found / mass - 1) < 0.03
coarse, _ = slice_transmission(volt, thickness, 1000)
mass_coarse = mass_from_maxima(
    maxima(volt, np.log(coarse) - log_fn(volt, thickness)))
assert abs(mass_coarse - mass_found) < 1e-3

# Background fitted as a straight line in 1/F, as done with measured data
inverse_field = thickness / volt
line = np.polyfit(inverse_field, np.log(direct), 1)
peaks_line = maxima(volt, np.log(direct) - np.polyval(line, inverse_field))
mass_line = mass_from_maxima(peaks_line)
mass_slope = (-line[0] * 3 / (4 * np.sqrt(2) * phi ** 1.5)) ** 2


# Supply of electrons over a range of energies
def currents(kelvin):
    kt = const.k * kelvin / const.e * EV
    edges = np.linspace(0, cathode_fermi + 0.5 * EV, 701)
    normal = 0.5 * (edges[1:] + edges[:-1])[:, None]
    supply = kt * np.logaddexp(0, (cathode_fermi - normal) / kt)
    o, s = airy_factors(volt[None, :], thickness, normal - cathode_fermi)
    weight = cathode_mass / (2 * np.pi ** 2) * (edges[1] - edges[0]) * supply
    return (weight * s * o).sum(0), (weight * s).sum(0)


current, current_smooth = currents(temperature)
peaks_spread = maxima(volt, np.log(current / current_smooth))
mass_spread = mass_from_maxima(peaks_spread)
cold, cold_smooth = currents(30.0)
mass_cold = mass_from_maxima(maxima(volt, np.log(cold / cold_smooth)))
au_current = (const.e * const.physical_constants["Hartree energy"][0]
              / const.hbar / BOHR ** 2 * 1e-4)

# Single classical image in each electrode, repeated images left out. The mass
# found depends on how the potential is cut off at the interfaces.
image_masses = []
for slices in (2000, 4000):
    t_image, action = slice_transmission(volt, thickness, slices, image=True)
    peaks_image = maxima(volt, np.log(t_image) + 2 * action, 0.05)
    image_masses.append(mass_from_maxima(peaks_image))
assert abs(image_masses[1] / image_masses[0] - 1) < 0.01


# Non-parabolic band k^2 = 2 m E (1 + E / gap)
def bent_phase(v):
    return quad(lambda e: np.sqrt(2 * mass * e * (1 + e / band_gap)),
                0, v - phi)[0] * thickness / v


peaks_bent = np.array([brentq(lambda v: bent_phase(v) - (n - 0.25) * np.pi,
                              3.2 * EV, 8 * EV) for n in (1, 2, 3)])
mass_bent = mass_from_maxima(peaks_bent)

# Blurring at the last maximum. The roughness factor counts only the spread in
# phase, not the larger current through thin places.
path = (peaks[-1] - phi) * thickness / peaks[-1]
round_phase = 4 / 3 * np.sqrt(2 * mass) * x_peaks[-1]
rough_nm, free_path_nm, breakdown = 0.2, 1.5, 15.0
blur = np.exp(-0.5 * (round_phase * rough_nm * NM / thickness) ** 2)
survival = np.exp(-path / (free_path_nm * NM))

show("Oxide thickness", thickness / NM, "nm", 1)
show("Barrier height", phi / EV, "eV", 1)
show("Input oxide mass", mass, "electron masses", 2)
show("Cathode Fermi energy", cathode_fermi / EV, "eV", 1)
show("Cathode mass", cathode_mass, "electron masses", 1)
show("Oxide edge to anode band bottom", anode_drop / EV, "eV", 1)
show("Anode mass", anode_mass, "electron masses", 1)
show("Constant C in m = C/D^2", 9 * np.pi ** 2 / 8 / X_UNIT ** 2, "V nm^2", 5)
show("Predicted spacing D", spacing_theory / X_UNIT, "V^(1/2) nm")
show("Phase at 5 V, quadrature", phase_quad, "rad", 5)
show("Phase at 5 V, closed form", phase_closed, "rad", 5)
print(f"Largest relative error, slices against Airy: {airy_error:.1e}")
show("Trigonometric form, largest error at 5 nm", 100 * error_thin, "%", 2)
show("Trigonometric form, largest error at 50 nm", 100 * error_thick, "%", 2)
print(f"10 nm film, number of maxima: {len(peaks_long)}")
show_list("10 nm film, least and greatest X gap / D",
          (gaps_x.min(), gaps_x.max()))
show_list("10 nm film, least and greatest V gap",
          (gaps_v.min(), gaps_v.max()), "V", 3)
show_list("Mean offset X/D, fast and slow anode", offsets)
show("Matched anode, largest |ln(T/T_FN)|", matched_swing)
show_list("Example maxima, oxide voltage", peaks / EV, "V")
show_list("Example maxima, field", peaks / thickness / EV * NM * 10, "MV/cm", 2)
show_list("Example maxima, X", x_peaks / X_UNIT, "V^(1/2) nm")
show_list("Example gaps in X", np.diff(x_peaks) / X_UNIT, "V^(1/2) nm")
show_list("T/T_FN at the maxima", np.exp(np.interp(peaks, volt, log_ratio)),
          "", 3)
show("Fitted spacing", np.polyfit(np.arange(3), x_peaks, 1)[0] / X_UNIT,
     "V^(1/2) nm")
show("Recovered mass", mass_found, "electron masses")
show("Recovered mass", mass_found * const.m_e * 1e31, "1e-31 kg")
print(f"Mass shift, 1000 to 2000 slices: {mass_found - mass_coarse:.1e}")
print("Maxima in undivided transmission and 300 K current: "
      f"{len(find_peaks(np.log(direct))[0])}, "
      f"{len(find_peaks(np.log(current))[0])}")
show("Mass, fitted straight background", mass_line, "electron masses")
show("Mass from slope of that background", mass_slope, "electron masses")
show_list("Maxima with energy spread, 300 K", peaks_spread / EV, "V")
show_list("Mass with energy spread, 30 K and 300 K",
          (mass_cold, mass_spread), "electron masses")
show_list("J/J_smooth at those maxima, 300 K",
          np.interp(peaks_spread, volt, current / current_smooth), "", 3)
print("Current density at last of them: "
      f"{np.interp(peaks_spread[-1], volt, current) * au_current:.2e} A/cm^2")
show("Optical permittivity for image force", optical_permittivity, "", 1)
show_list("Maxima with image force", peaks_image / EV, "V")
show("Mass with image force", image_masses[1], "electron masses")
print("Image mass shift, 2000 to 4000 slices: "
      f"{image_masses[1] - image_masses[0]:.1e}")
show("Gap parameter of non-parabolic band", band_gap / EV, "eV", 1)
show("Mass with non-parabolic band", mass_bent, "electron masses")
show_list("Mass if phi is taken 0.1 eV low, high",
          [mass_from_maxima(peaks, barrier=phi + s * EV) for s in (-0.1, 0.1)])
show("Mass if thickness is taken 0.1 nm high",
     mass_from_maxima(peaks, thick=thickness + 0.1 * NM))
show("Mass if oxide voltage is taken 0.1 V high",
     mass_from_maxima(peaks + 0.1 * EV))
show("Largest barrier shift from sideways motion",
     cathode_fermi * (cathode_mass / mass - 1) / EV, "eV", 3)
show("Ballistic path at last maximum", path / NM, "nm", 3)
show(f"Contrast factor, {rough_nm} nm rms roughness", blur, "", 3)
show(f"Round-trip amplitude, {free_path_nm} nm mean free path", survival, "", 3)
show(f"Last field / rough breakdown field of {breakdown:.0f} MV/cm",
     peaks[-1] / thickness / EV * NM * 10 / breakdown, "", 3)
print("every check passed")
```

It prints:

```
Oxide thickness: 5.0 nm
Barrier height: 3.1 eV
Input oxide mass: 0.50 electron masses
Cathode Fermi energy: 0.2 eV
Cathode mass: 0.3 electron masses
Oxide edge to anode band bottom: 15.0 eV
Anode mass: 1.0 electron masses
Constant C in m = C/D^2: 0.84607 V nm^2
Predicted spacing D: 1.3008 V^(1/2) nm
Phase at 5 V, quadrature: 6.32503 rad
Phase at 5 V, closed form: 6.32503 rad
Largest relative error, slices against Airy: 3.3e-06
Trigonometric form, largest error at 5 nm: 8.62 %
Trigonometric form, largest error at 50 nm: 0.86 %
10 nm film, number of maxima: 17
10 nm film, least and greatest X gap / D: 0.9952, 0.9999
10 nm film, least and greatest V gap: 0.417, 0.670 V
Mean offset X/D, fast and slow anode: 0.7508, 0.2486
Matched anode, largest |ln(T/T_FN)|: 0.0314
Example maxima, oxide voltage: 3.9464, 4.7821, 5.6341 V
Example maxima, field: 7.89, 9.56, 11.27 MV/cm
Example maxima, X: 0.9866, 2.2811, 3.5799 V^(1/2) nm
Example gaps in X: 1.2945, 1.2988 V^(1/2) nm
T/T_FN at the maxima: 3.057, 2.248, 1.885
Fitted spacing: 1.2967 V^(1/2) nm
Recovered mass: 0.5032 electron masses
Recovered mass: 4.5839 1e-31 kg
Mass shift, 1000 to 2000 slices: -1.6e-07
Maxima in undivided transmission and 300 K current: 3, 0
Mass, fitted straight background: 0.5036 electron masses
Mass from slope of that background: 0.5257 electron masses
Maxima with energy spread, 300 K: 3.9961, 4.8557, 5.7280 V
Mass with energy spread, 30 K and 300 K: 0.4824, 0.4792 electron masses
J/J_smooth at those maxima, 300 K: 2.143, 1.732, 1.548
Current density at last of them: 4.35e-03 A/cm^2
Optical permittivity for image force: 2.1
Maxima with image force: 3.6366, 4.5461, 5.4308, 6.3612 V
Mass with image force: 0.4555 electron masses
Image mass shift, 2000 to 4000 slices: 3.3e-04
Gap parameter of non-parabolic band: 9.0 eV
Mass with non-parabolic band: 0.5993 electron masses
Mass if phi is taken 0.1 eV low, high: 0.4902, 0.5192
Mass if thickness is taken 0.1 nm high: 0.4837
Mass if oxide voltage is taken 0.1 V high: 0.5045
Largest barrier shift from sideways motion: -0.080 eV
Ballistic path at last maximum: 2.249 nm
Contrast factor, 0.2 nm rms roughness: 0.787
Round-trip amplitude, 1.5 nm mean free path: 0.223
Last field / rough breakdown field of 15 MV/cm: 0.751
every check passed
```
